# Thermopower of graphene with short-range scatterers and with charged impurities: verification in Python

```python
"""
Boltzmann thermopower S of graphene, bands E = +-hbar v k, degeneracy 4.
Results under test (eta = mu/kT, S in units of kB/e, electrons negative):
  tau = C/|E| (short-range scatterers)   : S = 0 at every eta
  tau = A|E|  (unscreened charges)       : S = -(2 pi^2/3) eta/(eta^2 + pi^2/3)
  density n = (2/pi)(kT/hbar v)^2 [F1(eta) - F1(-eta)], F1 = -Li2(-exp(eta))
alpha = e^2/(kappa hbar v); kappa = (1 + eps)/2 for charges on a substrate.
The example is graphene on TiO2; rates are given as hbar/tau in eV.
Rates are Born values unless multiple scattering is named. Carrier screening
uses one constant wavevector and leaves out transitions between the bands.
The ideal S at low density needs dilute charges: with 5e12 cm^-2 of them,
k times mean free path is below 1 at the peak of |S| and Boltzmann theory fails.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence, expit

pi = np.pi


def thermal_weight(x):
    return expit(x) * expit(-x)


def charged_s(eta):
    return -(2 * pi**2 / 3) * eta / (eta**2 + pi**2 / 3)


def fermi_one(eta):
    return -spence(1 + np.exp(eta))


# ---- golden-rule rates from a sum over final momenta (hbar = v = 1) ----
angles = (np.arange(4000) + 0.5) * 2 * pi / 4000
hams = np.zeros((4001, 2, 2), complex)
all_angles = np.concatenate(([0.0], angles))
hams[:, 0, 1] = np.exp(-1j * all_angles)
hams[:, 1, 0] = np.exp(1j * all_angles)
upper = np.linalg.eigh(hams)[1][:, :, 1]
overlap = np.abs(upper[1:] @ upper[0].conj())**2


def golden_rate(k, potential, rel_width):
    width = rel_width * k
    kp = np.linspace(k - 6 * width, k + 6 * width, 241)
    delta = np.exp(-0.5 * ((kp - k) / width)**2) / (width * np.sqrt(2 * pi))
    q = np.sqrt(k**2 + kp[:, None]**2 - 2 * k * kp[:, None] * np.cos(angles))
    ring = np.mean(potential(q)**2 * overlap * (1 - np.cos(angles)), axis=1)
    return 2 * pi * trapezoid(kp * delta * ring / (2 * pi), kp)


def sharp_rate(k, potential):
    # the broadening error is linear in the width, so it is extrapolated away
    return 2 * golden_rate(k, potential, 0.01) - golden_rate(k, potential, 0.02)


alpha_test = 0.3
for k in (0.7, 1.9):
    short = sharp_rate(k, lambda q: np.ones_like(q))
    coulomb = sharp_rate(k, lambda q: 2 * pi * alpha_test / q)
    assert abs(short / (k / 4) - 1) < 1e-3
    assert abs(coulomb / (pi**2 * alpha_test**2 / k) - 1) < 2e-3

# ---- transport moments from a two-band momentum integral (kT = 1) ----
gl_x, gl_w = np.polynomial.legendre.leggauss(20)


def momentum_moments(tau, eta, bands=(1, -1)):
    edges = np.linspace(0, abs(eta) + 45, 81)
    half = np.diff(edges) / 2
    k = (edges[:-1, None] + half[:, None] * (1 + gl_x)).ravel()[:, None]
    wk = (half[:, None] * gl_w).ravel()[:, None]
    th = (np.arange(32) + 0.5) * 2 * pi / 32
    kx, ky, step = k * np.cos(th), k * np.sin(th), 1e-4 * k
    vx = (np.hypot(kx + step, ky) - np.hypot(kx - step, ky)) / (2 * step)
    zeroth = first = 0.0
    for band in bands:
        energy = band * np.hypot(kx, ky)
        x = energy - eta
        term = wk * k * vx**2 * tau(energy) * thermal_weight(x)
        term = 4 * term * (2 * pi / 32) / (2 * pi)**2
        zeroth += term.sum()
        first += (x * term).sum()
    return zeroth, first


def tau_short(energy):
    return 1 / np.abs(energy)


worst_zero = 0.0
for eta in (-12.0, -1.3, 0.0, 0.4, 3.0, 25.0):
    m0, m1 = momentum_moments(tau_short, eta)
    worst_zero = max(worst_zero, abs(m1 / m0))
    assert abs(m0 * pi - 1) < 1e-6
    c0, c1 = momentum_moments(np.abs, eta)
    assert abs(-c1 / c0 - charged_s(eta)) < 1e-6
    assert abs(c0 * pi / (eta**2 + pi**2 / 3) - 1) < 1e-6
assert worst_zero < 1e-7
for eta in (0.0, 2.0):
    m0, m1 = momentum_moments(tau_short, eta, bands=(1,))
    one_band = -(np.log1p(np.exp(eta)) * (1 + np.exp(-eta)) - eta)
    assert abs(-m1 / m0 - one_band) < 1e-6
one_m0, one_m1 = momentum_moments(tau_short, 0.0, bands=(1,))


def numeric_s(eta):
    c0, c1 = momentum_moments(np.abs, eta)
    return -c1 / c0


peak = minimize_scalar(numeric_s, bounds=(0.5, 5), method="bounded")
assert abs(peak.x - pi / np.sqrt(3)) < 1e-3
assert abs(peak.fun + pi / np.sqrt(3)) < 1e-6

# ---- carrier densities by direct counting (kT = hbar v = 1) ----
for eta in (0.01, 1.5, 8.0):
    n_e = quad(lambda e: 2 * e / pi * expit(eta - e), 0, eta + 45, limit=200)[0]
    n_h = quad(lambda e: 2 * e / pi * expit(-eta - e), 0, 45, limit=200)[0]
    formula = 2 / pi * (fermi_one(eta) - fermi_one(-eta))
    assert abs(n_e - n_h - formula) < 1e-6
    assert abs(n_e + n_h - (eta**2 + pi**2 / 3) / pi) < 1e-6
    if eta == 0.01:
        low_doping = -pi * (n_e - n_h) / (2 * np.log(2))
        assert abs(low_doping / charged_s(eta) - 1) < 1e-3

# ---- example: units eV, angstrom, K ----
kb = const.k / const.e
kb_uv = kb * 1e6
velocity = 1.0e6
hv = const.hbar * velocity / const.e * 1e10
e2 = const.e / (4 * pi * const.epsilon_0) * 1e10
per_cm2 = 1e-16
temp = 77.0
kt = kb * temp
eps_sub, eps_inf = 100.0, 6.5
kappa = (1 + eps_sub) / 2
alpha = e2 / (kappa * hv)
n_imp = 5e12 * per_cm2
gap = 3.0
image = (eps_sub - 1) / (eps_sub + 1)


def density(mu, kt_now):
    eta = mu / kt_now
    return 2 / pi * (kt_now / hv)**2 * (fermi_one(eta) - fermi_one(-eta))


def chemical_potential(n, kt_now):
    return brentq(lambda m: density(m, kt_now) - n, 0, 200 * kt_now, xtol=1e-14)


def compressibility(mu, kt_now):
    eta = mu / kt_now
    logs = np.logaddexp(0, eta) + np.logaddexp(0, -eta)
    return 2 * kt_now / (pi * hv**2) * logs


fd = (density(0.0201, kt) - density(0.0199, kt)) / 2e-4
assert abs(fd / compressibility(0.02, kt) - 1) < 1e-4


def impurity_rate(potential, n_scatter, n_angle=200):
    th = (np.arange(n_angle) + 0.5) * pi / n_angle

    def rate(energy):
        e_abs = np.abs(energy)
        q = 2 * e_abs[:, None] / hv * np.sin(th / 2)
        mean = np.mean(potential(q)**2 * np.sin(th)**2 / 2, axis=1)
        return n_scatter * e_abs / hv**2 * mean
    return rate


def transport(rate, mu, kt_now, points=4001):
    """Thermopower in uV/K and sheet conductivity in siemens."""
    x = np.linspace(-40, 40, points)
    energy = mu + kt_now * x + 1e-12
    weight = np.abs(energy) / rate(energy) * thermal_weight(x)
    m0, m1 = trapezoid(weight, x), trapezoid(x * weight, x)
    return -kb_uv * m1 / m0, const.e**2 / (pi * const.hbar) * m0


def bare(q):
    return 2 * pi * e2 / (kappa * q)


def screened(kappa_now, comp):
    return lambda q: 2 * pi * e2 / (kappa_now * q + 2 * pi * e2 * comp)


def gap_potential(comp, in_plane=False):
    # image charges in the substrate; in_plane puts the charge in the graphene,
    # where it scatters too strongly for the Born rate to be accurate
    def potential(q):
        carriers = 1 - image * np.exp(-2 * q * gap)
        source = carriers if in_plane else np.exp(-q * gap) / kappa
        return 2 * pi * e2 * source / (q + 2 * pi * e2 * comp * carriers)
    return potential


n_ref = 1e12 * per_cm2
mu = chemical_potential(n_ref, kt)
comp = compressibility(mu, kt)
s_ideal = kb_uv * charged_s(mu / kt)
s_mott = -kb_uv * 2 * pi**2 / 3 * kt / (hv * np.sqrt(pi * n_ref))
s_num, cond_ideal = transport(impurity_rate(bare, n_imp), mu, kt)
total = (kt / hv)**2 * ((mu / kt)**2 + pi**2 / 3) / pi
cond_formula = const.e**2 / const.hbar * total / (pi**2 * alpha**2 * n_imp)
assert abs(s_num / s_ideal - 1) < 1e-5
assert abs(cond_ideal / cond_formula - 1) < 1e-5
assert abs(s_mott / s_ideal - 1) < 0.03


def mobility(cond):
    return cond / (const.e * n_ref * 1e20) * 1e4


s_tf = transport(impurity_rate(screened(kappa, comp), n_imp), mu, kt)[0]
s_low = transport(impurity_rate(screened(2.5, comp), n_imp), mu, kt)[0]
assert abs(s_tf - s_ideal) < abs(s_low - s_ideal)
gap_rate = impurity_rate(gap_potential(comp), n_imp)
s_gap, cond_gap = transport(gap_rate, mu, kt)
fine_rate = impurity_rate(gap_potential(comp), n_imp, 400)
s_fine = transport(fine_rate, mu, kt, 8001)[0]
assert abs(s_fine - s_gap) < 1e-3 * abs(s_gap)
plane_rate = impurity_rate(gap_potential(comp, True), n_imp)
s_plane = transport(plane_rate, mu, kt)[0]

# acoustic phonons act as elastic short-range disorder above their freezing
deform, sheet_mass, sound = 18.0, 7.6e-7, 2.0e4
stiffness = sheet_mass * sound**2 / const.e * 1e-20


def acoustic_rate(energy):
    return deform**2 * kt * np.abs(energy) / (4 * stiffness * hv**2)


s_ac = transport(lambda e: gap_rate(e) + acoustic_rate(e), mu, kt)[0]

# mixed scattering in the degenerate limit: S = S_charged/(1 + r)
for r in (0.3, 2.0):
    s_mix = transport(lambda e: 1 / np.abs(e) + r * np.abs(e), 1.0, 1 / 60)[0]
    expected = -kb_uv * 2 * pi**2 / 3 / 60 / (1 + r)
    assert abs(s_mix / expected - 1) < 5e-3


# polar surface phonons: unscreened rate for a carrier at the Fermi level
# all coupling is put in one mode at 0.045 eV; in rutile most of it lies near
# 0.09 eV, which lowers the 300 K rate to about 2e-3 to 3e-3 eV
def polar_rate(energy, omega, kt_now):
    th = (np.arange(4000) + 0.5) * pi / 4000
    coupling = 2 / (1 + eps_inf) - 1 / kappa
    k, result = energy / hv, 0.0
    for final in (energy + omega, energy - omega):
        if final > 0:
            kp = final / hv
            q = np.sqrt(k**2 + kp**2 - 2 * k * kp * np.cos(th))
            ring = np.mean(np.sin(th)**2 / (2 * q))
            result += omega / 2 * 2 * pi * e2 * coupling * kp / hv * ring
    return result / np.sinh(omega / kt_now)


classical = 4 / 3 * e2 / hv * (2 / (1 + eps_inf) - 1 / kappa) * kt
assert abs(polar_rate(mu, 1e-5, kt) / classical - 1) < 5e-3
omega_so = 0.045
polar_cold = polar_rate(mu, omega_so, kt)
kt_room = kb * 300
mu_room = chemical_potential(n_ref, kt_room)
polar_room = polar_rate(mu_room, omega_so, kt_room)
rate_ideal = impurity_rate(bare, n_imp)(np.array([mu]))[0]
rate_gap = gap_rate(np.array([mu]))[0]
assert abs(rate_ideal * mu / (pi**2 * alpha**2 * n_imp * hv**2) - 1) < 1e-6


# rms potential of random charges on the oxide
def rms_potential(mu_now):
    q = np.geomspace(1e-8, 20 / gap, 6000)
    v = gap_potential(compressibility(mu_now, kt))(q)
    return np.sqrt(n_imp * trapezoid(q * v**2 / (2 * pi), q))


mu_peak = kt * pi / np.sqrt(3)

# multiple scattering by short-range centres (local Green function)
v0, band_cut, n_short = 50.0, 7.0, 1e12 * per_cm2


def green(z):
    return -z / (4 * pi * hv**2) * np.log(1 - band_cut**2 / z**2)


z_test = 0.3 + 0.05j
g_re, g_im = (quad(lambda e: part(e * z_test / (z_test**2 - e**2)), 0, band_cut,
                   points=[0.3], limit=300)[0] for part in (np.real, np.imag))
assert abs((g_re + 1j * g_im) / (2 * pi * hv**2) - green(z_test)) < 1e-7


def born_short(energy):
    return n_short * v0**2 * np.abs(energy) / (4 * hv**2)


def full_short(energy):
    return born_short(energy) / np.abs(1 - v0 * green(energy + 1e-10j))**2


s_born = transport(born_short, mu, kt)[0]
s_multi = transport(full_short, mu, kt)[0]
assert abs(s_born) < 1e-6

print(f"kB/e = {kb_uv:.3f} uV/K")
print(f"velocity = {velocity:.1e} m/s; hbar v = {hv:.3f} eV A")
print(f"T = {temp:.0f} K; kT = {kt:.6f} eV")
print(f"TiO2 static permittivity (rough) = {eps_sub:.0f}")
print(f"kappa = {kappa:.1f}; alpha = {alpha:.4f}")
print(f"charged impurities = {n_imp/per_cm2:.1e} cm^-2")
print(f"short-range: largest |S| in tests = {worst_zero:.1e} kB/e")
print(f"short-range, conduction band only, mu=0: "
      f"{-kb_uv*one_m1/one_m0:.2f} uV/K")
print(f"peak |S| = {-kb_uv*peak.fun:.2f} uV/K at eta = {peak.x:.4f}")
print(f"peak: mu = {mu_peak:.5f} eV, "
      f"n = {density(mu_peak, kt)/per_cm2:.3e} cm^-2")
print("ideal charged impurities, dilute: n (cm^-2), mu (eV), S (uV/K)")
for n_cm in (5e9, 2e10, 1e11, 3e11, 1e12, 3e12, 1e13):
    m = chemical_potential(n_cm * per_cm2, kt)
    print(f"  {n_cm:.0e}  {m:.5f}  {kb_uv*charged_s(m/kt):.2f}")
print("all lines below: n = 1e12 cm^-2, 77 K unless stated")
print(f"eta = {mu/kt:.3f}; Mott-limit S = {s_mott:.3f} uV/K")
print(f"ideal S = {s_ideal:.3f} uV/K")
print(f"ideal mobility = {mobility(cond_ideal):.0f} cm^2/Vs")
print(f"k times mean free path, ideal = {mu/rate_ideal:.1f}")
print(f"S with carrier screening, no gap = {s_tf:.3f} uV/K")
print(f"S with carrier screening, kappa 2.5 = {s_low:.3f} uV/K")
print(f"graphene-oxide gap (rough) = {gap:.1f} A")
print(f"S with gap, charges on oxide = {s_gap:.3f} uV/K")
print(f"mobility with gap = {mobility(cond_gap):.0f} cm^2/Vs")
print(f"mesh-doubling shift of that S = {s_fine-s_gap:.1e} uV/K")
print(f"S with gap, charges in graphene plane, Born = {s_plane:.3f} uV/K")
print(f"acoustic: potential {deform:.0f} eV, sound {sound:.0e} m/s (rough)")
print(f"acoustic: sheet mass {sheet_mass:.1e} kg/m^2")
print(f"S with gap and acoustic phonons = {s_ac:.3f} uV/K")
print(f"hbar/tau impurities, ideal = {rate_ideal:.3e} eV")
print(f"hbar/tau impurities, with gap = {rate_gap:.3e} eV")
print(f"hbar/tau acoustic phonons = {acoustic_rate(mu):.3e} eV")
print(f"one surface phonon assumed: {omega_so:.3f} eV, eps_inf {eps_inf:.1f} (rough)")
print(f"hbar/tau surface phonons, 77 K = {polar_cold:.3e} eV")
print(f"hbar/tau surface phonons, 300 K = {polar_room:.3e} eV")
print(f"rms potential at n = 1e12 = {rms_potential(mu):.4f} eV")
print(f"rms potential at peak density = {rms_potential(mu_peak):.4f} eV")
print(f"short-range: V0 = {v0:.0f} eV A^2, cutoff {band_cut:.0f} eV")
print(f"short-range: density = {n_short/per_cm2:.0e} cm^-2")
print(f"short-range: k times mean free path, Born = {mu/born_short(mu):.0f}")
print(f"short-range S, multiple scattering = {s_multi:.3f} uV/K")
print("finished without a failed check")
```

It prints:

```
kB/e = 86.173 uV/K
velocity = 1.0e+06 m/s; hbar v = 6.582 eV A
T = 77 K; kT = 0.006635 eV
TiO2 static permittivity (rough) = 100
kappa = 50.5; alpha = 0.0433
charged impurities = 5.0e+12 cm^-2
short-range: largest |S| in tests = 5.6e-14 kB/e
short-range, conduction band only, mu=0: -119.46 uV/K
peak |S| = 156.30 uV/K at eta = 1.8138
peak: mu = 0.01204 eV, n = 1.925e+10 cm^-2
ideal charged impurities, dilute: n (cm^-2), mu (eV), S (uV/K)
  5e+09  0.00363  -86.51
  2e+10  0.01239  -156.23
  1e+11  0.03489  -96.37
  3e+11  0.06276  -57.82
  1e+12  0.11604  -32.08
  3e+12  0.20171  -18.59
  1e+13  0.36873  -10.19
all lines below: n = 1e12 cm^-2, 77 K unless stated
eta = 17.489; Mott-limit S = -32.248 uV/K
ideal S = -32.076 uV/K
ideal mobility = 16405 cm^2/Vs
k times mean free path, ideal = 33.6
S with carrier screening, no gap = -26.390 uV/K
S with carrier screening, kappa 2.5 = -8.532 uV/K
graphene-oxide gap (rough) = 3.0 A
S with gap, charges on oxide = -29.205 uV/K
mobility with gap = 87269 cm^2/Vs
mesh-doubling shift of that S = -4.8e-05 uV/K
S with gap, charges in graphene plane, Born = -3.398 uV/K
acoustic: potential 18 eV, sound 2e+04 m/s (rough)
acoustic: sheet mass 7.6e-07 kg/m^2
S with gap and acoustic phonons = -26.093 uV/K
hbar/tau impurities, ideal = 3.458e-03 eV
hbar/tau impurities, with gap = 6.489e-04 eV
hbar/tau acoustic phonons = 7.587e-05 eV
one surface phonon assumed: 0.045 eV, eps_inf 6.5 (rough)
hbar/tau surface phonons, 77 K = 6.546e-05 eV
hbar/tau surface phonons, 300 K = 1.028e-02 eV
rms potential at n = 1e12 = 0.0158 eV
rms potential at peak density = 0.0314 eV
short-range: V0 = 50 eV A^2, cutoff 7 eV
short-range: density = 1e+12 cm^-2
short-range: k times mean free path, Born = 693
short-range S, multiple scattering = -2.003 uV/K
finished without a failed check
```
